\section*{Why a narrow electron-positron pair radiates and ionizes like a neutral object}

\section{A missing factor of several hundred}

An electron and a positron, each of energy $100$ GeV, leave a common point with an angle of $0.10$ mrad between them. At angles larger than five times this opening angle, they emit $9.3\times10^{-5}$ soft photons per unit of $\ln\omega$. Two charges radiating independently would emit $7.2\times10^{-2}$ there. The pair gives $1.3\times10^{-3}$ of that, although each particle is charged and was created suddenly.

The same pair also ionizes weakly near its origin. In the model medium treated below, one micrometre from the vertex, its energy loss is half that of two independent charges. Both facts have one cause: a field component that cannot resolve the two charges couples to their sum, which is zero.

\section{The model and its radiation pattern}

A neutral parent creates the pair at a point. Both legs have Lorentz factor $\gamma$ and speed $v$, and they stay straight. The photon is soft, $\omega$ being far below the lepton energies, and propagates in vacuum. For radiation I set $\hbar=c=1$ and $\alpha=e^2/4\pi$.

For a photon in direction $\mathbf n$, at angle $\theta_i$ to leg $i$, the soft amplitude of a leg is its charge times $\boldsymbol\epsilon\cdot\mathbf a_i/\omega$, up to a common phase, with
\begin{equation}
\mathbf a_i=\frac{\mathbf v_i-\mathbf n(\mathbf n\cdot\mathbf v_i)}{D_i},\qquad D_i=1-v\cos\theta_i .
\end{equation}
The charges are opposite, so the polarization sum gives $e^2R/\omega^2$ with $R=|\mathbf a_1-\mathbf a_2|^2$. Multiplying by the phase space $\omega^2d\omega\,d\Omega/[(2\pi)^3 2\omega]$,
\begin{equation}
dN=\frac{\alpha}{4\pi^2}\,R\,d\Omega\,\frac{d\omega}{\omega}.
\end{equation}

To evaluate $R$, write $c_0=\cos\theta_0$, with $\theta_0$ the opening angle, and use $\mathbf n\cdot\mathbf v_i=1-D_i$:
\begin{align}
|\mathbf a_i|^2&=\frac{v^2-(1-D_i)^2}{D_i^2}=\frac{2}{D_i}-1-\frac{1-v^2}{D_i^2},\label{iso}\\
\mathbf a_1\cdot\mathbf a_2&=\frac{v^2c_0-(1-D_1)(1-D_2)}{D_1D_2}
=-\frac{1-v^2c_0}{D_1D_2}+\frac1{D_1}+\frac1{D_2}-1 .
\end{align}
In $|\mathbf a_1|^2+|\mathbf a_2|^2-2\mathbf a_1\cdot\mathbf a_2$ the terms $2/D_i$ and the constants cancel, leaving
\begin{equation}
R=\frac{2(1-v^2c_0)}{D_1D_2}-(1-v^2)\left(\frac1{D_1^2}+\frac1{D_2^2}\right).\label{R}
\end{equation}

The comparison pattern of an isolated charge is $|\mathbf a_i|^2$. It is realized by a charge created together with an opposite charge at rest, since a charge at rest has $\mathbf a=0$.

\section{Averaging around one leg}

Divide the pattern as $R=R_1+R_2$, where
\begin{equation}
R_1=\frac{1-v^2c_0}{D_1D_2}-\frac{1-v^2}{D_1^2}+\frac1{D_1}-\frac1{D_2}
\end{equation}
and $R_2$ has the labels exchanged. The added terms cancel in the sum. They assign the collinear peaks: for massless legs $D_1\to1-c_0$ as the photon approaches leg 2, so the $1/D_2$ terms of $R_1$ cancel there to leading order. What remains grows only as $1/\theta_2$, with opposite signs on opposite sides of the leg, and is integrable over solid angle.

Now hold $\theta_1$ fixed and rotate the photon about leg 1. Only $D_2$ changes:
\begin{equation}
D_2=A-B\cos\phi,\quad A=1-v\cos\theta_1c_0,\quad B=v\sin\theta_1\sin\theta_0 .
\end{equation}
With $t=\tan(\phi/2)$, so that $d\phi=2\,dt/(1+t^2)$ and $\cos\phi=(1-t^2)/(1+t^2)$,
\begin{equation}
\left\langle\frac1{D_2}\right\rangle=\frac1\pi\int_{-\infty}^{\infty}\frac{dt}{(A-B)+(A+B)t^2}=\frac1{\sqrt{A^2-B^2}}\equiv\frac1S .
\end{equation}
Put $c_1=\cos\theta_1$. Expanding the squares,
\begin{align}
S^2&=(1-vc_1c_0)^2-v^2(1-c_1^2)(1-c_0^2)\nonumber\\
&=1-2vc_1c_0-v^2+v^2c_1^2+v^2c_0^2\nonumber\\
&=(c_1-vc_0)^2+(1-v^2)(1-c_1^2).
\end{align}
The two terms of $R_1$ containing $1/D_2$ have the combined coefficient
\begin{equation}
\frac{1-v^2c_0}{D_1}-1=\frac{1-v^2c_0-1+vc_1}{D_1}=\frac{v(c_1-vc_0)}{D_1}.
\end{equation}
Therefore
\begin{equation}
\langle R_1\rangle=\frac1{D_1}\left[1-\frac{1-v^2}{D_1}+\frac{v(c_1-vc_0)}{S}\right].\label{mean}
\end{equation}

For $v\to1$ at fixed nonzero $\theta_1\ne\theta_0$, $S$ becomes $|c_1-c_0|$. The last term is then a sign, and
\begin{equation}
\langle R_1\rangle\to\frac{2}{1-\cos\theta_1}\,\Theta(\theta_0-\theta_1).
\end{equation}
This is the Chudakov effect for radiation. Inside the cone the average has the collinear strength of an isolated charge, whose massless pattern is $2/(1-\cos\theta_1)-1$. Outside, the average vanishes.

\section{What the mass does to the edge}

Let $\delta=1/\gamma$. For small angles $S$ departs from $|c_1-c_0|$ when $|\theta_1^2-\theta_0^2|$ is comparable to $2\delta\theta_0$, that is, within about $\delta$ of the edge. A sharp cone thus requires $\gamma\theta_0\gg1$. In the example $\gamma\theta_0=19.6$. The ratio of $\langle R_1\rangle$ to the isolated pattern is $0.951$ at $0.9\theta_0$, $0.511$ at $\theta_0$ and $0.058$ at $1.1\theta_0$.

Outside the edge, expand the bracket in (\ref{mean}) to first order in $\delta^2$, with $\theta=\theta_1$ small. Here $D_1\simeq\theta^2/2$, and the last term is $-1+2\delta^2\theta^2/(\theta^2-\theta_0^2)^2$. The bracket becomes
\begin{equation}
-\frac{2\delta^2}{\theta^2}+\frac{2\delta^2\theta^2}{(\theta^2-\theta_0^2)^2}
=\frac{2\delta^2\theta_0^2(2\theta^2-\theta_0^2)}{\theta^2(\theta^2-\theta_0^2)^2}
\;\longrightarrow\;\frac{4\delta^2\theta_0^2}{\theta^4}\quad(\theta\gg\theta_0).
\end{equation}
Multiplication by $1/D_1$ gives $\langle R_1\rangle\simeq8\theta_0^2/(\gamma^2\theta^6)$. At $2\theta_0$ the averaged ratio is already only $5.1\times10^{-4}$.

\section{The average is zero, the pattern is not}

For massless legs at small angles, dividing $R_1$ by the isolated value $4/\theta_1^2$ gives
\begin{equation}
\frac{R_1}{4/\theta_1^2}=\frac12\left[1-\frac{\theta_1^2-\theta_0^2}{\theta_2^2}\right].
\end{equation}
On the circle $\theta_1=2\theta_0$, $\theta_2$ runs from $\theta_0$ to $3\theta_0$, and the ratio from $-1$ to $1/3$. The massive example gives $-0.996$ to $0.333$. A negative $R_1$ is no contradiction, because only the sum $R$ is an intensity.

To see the intensity itself far outside, replace $1-v^2c_0$ in (\ref{R}) by $(1-v^2)+v^2(1-c_0)$:
\begin{equation}
R=\frac{2v^2(1-c_0)}{D_1D_2}-(1-v^2)\left(\frac1{D_1}-\frac1{D_2}\right)^2 .
\end{equation}
Let $\theta$ now be measured from the pair axis, with $\theta_0,\delta\ll\theta\ll1$. Both $D_i$ approach $\theta^2/2$, and the second term is smaller than the first by order $\delta^2/\theta^2$. Hence
\begin{equation}
R\simeq\frac{4\theta_0^2}{\theta^4},\qquad |\mathbf a_1|^2+|\mathbf a_2|^2\simeq\frac8{\theta^2}.
\end{equation}
The interference suppresses the intensity by $\theta_0^2/2\theta^2$ without removing it. This agrees with the vanishing averages because $R_1$ and $R_2$ are averaged about different axes. About leg 1, for massless legs at small angles with $\theta_1>\theta_0$, $\langle1/D_2\rangle=1/S=2/(\theta_1^2-\theta_0^2)$, so $R_2=(1-c_0)/D_1D_2+1/D_2-1/D_1$ averages to $(\theta_0^2/\theta_1^2+1)\,2/(\theta_1^2-\theta_0^2)-2/\theta_1^2=4\theta_0^2/[\theta_1^2(\theta_1^2-\theta_0^2)]$, which is the whole tail. Beyond an angle $\theta_c$ the number per unit $\ln\omega$ is
\begin{equation}
\frac{\alpha}{4\pi^2}\,2\pi\int_{\theta_c}^{\infty}\frac{4\theta_0^2}{\theta^3}\,d\theta=\frac\alpha\pi\frac{\theta_0^2}{\theta_c^2},
\end{equation}
where the steep fall allows the upper limit to be extended. For $\theta_c=5\theta_0$ this is $\alpha/25\pi=9.3\times10^{-5}$, the number in the opening paragraph.

\section{Why the photon sees no charge}

Emission from a leg builds up through the phase $\omega D_it$, so the formation time is about $1/(\omega D)$. With the legs at $\pm\theta_0/2$ from the axis, $|D_1-D_2|\simeq\theta\theta_0|\cos\phi|$ and $D\simeq\theta^2/2$. During formation the legs therefore acquire the relative phase
\begin{equation}
\frac{|D_1-D_2|}{D}\simeq\frac{2\theta_0}{\theta}|\cos\phi| .
\end{equation}
At $5\theta_0$ it is at most about $0.40$ rad. Cancellation also requires nearly equal velocities transverse to the photon. These differ by a fraction of about $\theta_0/\theta$, so at $\phi=90^\circ$, where the phase vanishes, a relative amplitude of $0.20$ survives. Both differences are small far outside the cone, and the opposite amplitudes largely cancel. Inside the cone this estimate does not apply, and the formation time is set by the nearer leg. For a photon at $\theta_1=0.2\theta_0$ from leg 1, displaced perpendicular to the plane of the pair, $D_i\simeq(\theta_i^2+\delta^2)/2$ and $\theta_2^2=\theta_1^2+\theta_0^2$, so $|D_1-D_2|/D_1\simeq\theta_0^2/(\theta_1^2+\delta^2)=23$ rad: the charges are resolved long before the photon has formed. A large phase is not the only way to escape cancellation. Midway between the legs the phase is zero, but the transverse velocities are opposite. With opposite charges the two amplitudes then add, and the intensity is twice that of independent charges.

The opposite signs are essential here. For two equal charges created together with a compensating charge $-2e$ at rest, which has $\mathbf a=0$, the amplitudes would add, and at wide angle $|\mathbf a_1+\mathbf a_2|^2\simeq4|\mathbf a_1|^2$, the pattern of a single charge $2e$.

\section{The total, and a pair that stays dark}

The total follows from averages over the sphere, since $dN/d\ln\omega=(\alpha/\pi)\int R\,d\Omega/4\pi$. For any velocity $\mathbf w$ with $w<1$, the sphere average of $(1-\mathbf n\cdot\mathbf w)^{-2}$ is $1/(1-w^2)$, so the two mass terms in (\ref{R}) contribute $-2$. For the cross term use
\begin{equation}
\frac1{D_1D_2}=\int_0^1\frac{dx}{(1-\mathbf n\cdot\mathbf w)^2},\qquad \mathbf w=x\mathbf v_1+(1-x)\mathbf v_2 .
\end{equation}
Define $\eta$ by $h=\sinh(\eta/2)=\gamma v\sin(\theta_0/2)$. Then $1-w^2=[1+4x(1-x)h^2]/\gamma^2$. With $y=2x-1$ and $C=\cosh(\eta/2)$, the average of $1/D_1D_2$ is
\begin{equation}
\gamma^2\int_0^1\frac{dy}{C^2-h^2y^2}=\frac{\gamma^2}{Ch}\,\mathrm{artanh}\frac hC=\frac{\gamma^2\eta}{\sinh\eta}.
\end{equation}
Also $1-v^2c_0=(1+2h^2)/\gamma^2=\cosh\eta/\gamma^2$. Collecting the terms,
\begin{equation}
\frac{dN}{d\ln\omega}=\frac{2\alpha}{\pi}(\eta\coth\eta-1).
\end{equation}

For $\gamma\theta_0\gg1$ and small $\theta_0$, $\eta\simeq2\ln(\gamma\theta_0)$, and the total is $(2\alpha/\pi)[2\ln(\gamma\theta_0)-1]$. The logarithm runs from $1/\gamma$ to $\theta_0$ and stops at the opening angle. In the example this estimate and the full total both round to $0.0230$. For two isolated charges, averaging (\ref{iso}) gives $(4\alpha/\pi)[\ln(2\gamma)-1]=0.110$ at large $\gamma$, with a logarithm extending to angles of order one.

For $\gamma\theta_0\ll1$, $\eta\simeq\gamma\theta_0$ and $\eta\coth\eta-1\simeq\eta^2/3$, so the total is $(2\alpha/3\pi)(\gamma\theta_0)^2$. At $\gamma\theta_0=0.1$ it is $1.5\times10^{-5}$. The opening angle is now well inside the natural emission angle $1/\gamma$. The intensity is greatest on the pair axis, and even there it is only $4(\gamma\theta_0)^2=0.04$ of the peak intensity of one isolated charge.

\section{Ionization: the same average with virtual quanta}

Ionization transfers energy through the field carried along with the charges, so the radiation cone cannot simply be reused. I restore $\hbar$, $c$ and SI units and take a cold electron gas with plasma frequency $\omega_p$, vanishing damping, and $v\simeq c$. The charges travel nearly parallel at transverse separation $\mathbf s$.

A wave of transverse wavevector $\mathbf q$ and frequency $\omega$ has $k^2=q^2+\omega^2/c^2$. The work done against the longitudinal field, per unit length, is
\begin{equation}
-\frac{dE}{dx}=\frac{e^2}{\varepsilon_0c^2}\int\!\frac{d^2q}{(2\pi)^2}|F|^2\!\int_{-\infty}^{\infty}\!\frac{d\omega}{2\pi}\,\frac{\omega\,\mathrm{Im}(-1/\varepsilon)}{q^2+\omega^2/c^2},
\end{equation}
with $F=1$ for one charge. For $\varepsilon=1-\omega_p^2/\omega^2$ with vanishing damping, $\mathrm{Im}(-1/\varepsilon)=(\pi\omega_p/2)[\delta(\omega-\omega_p)-\delta(\omega+\omega_p)]$. The frequency integral is therefore $\tfrac12\omega_p^2/(q^2+\kappa^2)$, where $\kappa=\omega_p/c$. The transverse field has the denominator $k^2-\omega^2\varepsilon/c^2=q^2+\kappa^2$, which has no zero, so its absorption vanishes with the damping. One charge loses
\begin{equation}
\frac{e^2\omega_p^2}{4\pi\varepsilon_0c^2}\int_0^{q_{\max}}\frac{q\,dq}{q^2+\kappa^2}\simeq\frac{e^2\omega_p^2}{4\pi\varepsilon_0c^2}L,\qquad L=\ln\frac{q_{\max}}{\kappa}.
\end{equation}

For the pair, $|F|^2=|1-e^{i\mathbf q\cdot\mathbf s}|^2=2-2\cos(\mathbf q\cdot\mathbf s)$, whose azimuthal average is $2[1-J_0(qs)]$. The integral of $qJ_0(qs)/(q^2+\kappa^2)$ over all $q$ is $K_0(\kappa s)$, because $K_0$ solves $(-\nabla^2+\kappa^2)K_0=2\pi\delta^{(2)}$ in the transverse plane. For $q_{\max}s\gg1$,
\begin{equation}
\frac{\text{pair loss}}{\text{two independent losses}}=1-\frac{K_0(\kappa s)}{L}\simeq\frac{\ln(q_{\max}s/1.12)}{L}\quad(\kappa s\ll1).
\end{equation}
The last form uses $K_0(z)\simeq\ln(1.12/z)$. For $\kappa s\ll1$ and $q_{\max}s\gg1$ the loss comes mainly from wavevectors between about $1/s$ and $q_{\max}$: electrons much farther away than $s$ see a nearly neutral object.

Choose $\hbar\omega_p=50$ eV and a cutoff of $100$ keV$/c$. Then $1/\kappa=3.95$ nm and $L=\ln2000=7.60$. A single charge loses $0.70$ eV/nm. At distance $x$ from the vertex $s=\theta_0x$, so $x=1\,\mu$m means $s=0.10$ nm and a ratio of $0.50$. It rises to $0.80$ at $10\,\mu$m and $0.99$ at $100\,\mu$m. At $0.1\,\mu$m, $q_{\max}s$ is only about $5$; the formula gives $0.198$, and the integral with its finite cutoff $0.205$.

These numbers require $x\gg1/\kappa$, so that $s$ hardly changes over the response length, and negligible multiple scattering. The cold gas omits atomic shells and electron recoil, and the cutoff is a parameter, so the ratios describe this model and not a particular detector. The complete values are in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
energy per lepton = 100 GeV
opening angle = 0.10 mrad
gamma = 1.9570e+05
gamma*theta0 = 19.570
leg mean / isolated charge, at angle/theta0:
  0.2: 0.999880
  0.5: 0.998839
  0.9: 0.951036
  1.0: 0.511499
  1.1: 0.058401
  1.5: 0.002577
  2.0: 0.000506
  5.0: 0.000009
pointwise range at 2 theta0: -0.9961 to 0.3331
photons per unit ln(omega):
  pair, all angles = 2.30109e-02
  cone estimate = 2.29864e-02
  independent charges, all angles = 1.10357e-01
  pair beyond 5 theta0 = 9.2897e-05
  tail formula beyond 5 theta0 = 9.2913e-05
  independent beyond 5 theta0 = 7.2462e-02
  suppression beyond 5 theta0 = 1.282e-03
  pair with gamma*theta0 = 0.1: 1.5462e-05
formation phase at 5 theta0 = 0.4000 rad
formation phase 0.2 theta0 from a leg = 23.47 rad
plasma energy = 50 eV
momentum cutoff = 100 keV/c
screening length c/omega_p = 3.9465 nm
logarithm L = 7.6009
single-charge loss = 0.7027 eV/nm
distance where s = c/omega_p: 39.47 um
pair loss / two independent losses, K0 formula:
  x = 0.1 um, s = 0.01 nm: 0.1983
  x = 1.0 um, s = 0.10 nm: 0.5011
  x = 10.0 um, s = 1.00 nm: 0.7989
  x = 40.0 um, s = 4.00 nm: 0.9457
  x = 100.0 um, s = 10.00 nm: 0.9921
  x = 1000.0 um, s = 100.00 nm: 1.0000
same ratio, integral with finite cutoff:
  x = 0.1 um: 0.2047
  x = 1.0 um: 0.5012
  x = 10.0 um: 0.7989
\end{verbatim}
